# Capture probability at the bottom of a feature with non-sticking walls: a numerical check

```python
"""
Result under test: capture probability P per molecule entering a feature,
    1/P = 1/W + (A_mouth/A_bottom) * (1/s - 1),
which for equal areas is 1/P = 1/W + 1/s - 1.
W: probability that an entering molecule reaches the bottom before it escapes.
s: sticking probability on the bottom. Molecules enter
uniformly over the mouth with the cosine law. Walls capture nothing and re-emit
diffusely; the bottom re-emits diffusely and uniformly over its whole area.
If the bottom re-emits from the landing point, the formula is an upper bound.
Two independent roads: 3D ray tracing, and a flux balance with view factors.
"""
import numpy as np
from scipy import constants as const


def capture_formula(W, s, area_ratio=1.0):
    """area_ratio = mouth area / bottom area."""
    return 1.0 / (1.0 / W + area_ratio * (1.0 / s - 1.0))


def disc_exchange(ra, rb, h):
    """Area times view factor for two coaxial parallel discs."""
    x = ra**2 + rb**2 + h**2
    root = np.sqrt(np.maximum(x**2 - 4 * ra**2 * rb**2, 0.0))
    return 2 * np.pi * ra**2 * rb**2 / (x + root)


def flux_balance(top_r, bot_r, depth, s, n_wall=120, n_bot=1, wall_s=0.0):
    """Return bottom capture, wall capture, relative flux on bottom annuli.
    One annulus means uniform re-emission; many mean local re-emission."""
    z = np.linspace(0.0, depth, n_wall + 1)
    r = top_r + (bot_r - top_r) * z / depth
    D = disc_exchange(r[:, None], r[None, :], np.abs(z[:, None] - z[None, :]))
    ring_area = np.pi * (r[1:] + r[:-1]) * np.hypot(np.diff(r), np.diff(z))
    ww = np.triu(D[1:, :-1] - D[1:, 1:] - D[:-1, :-1] + D[:-1, 1:], 1)
    ww = ww + ww.T
    disc_area = np.pi * r**2
    neighbour = np.diag(D, 1)
    ww += np.diag(ring_area - disc_area[1:] - disc_area[:-1] + 2 * neighbour)
    edge = bot_r * np.linspace(0.0, 1.0, n_bot + 1)
    to_disc = np.diff(disc_exchange(edge[:, None], r[None, :],
                                    depth - z[None, :]), axis=0)
    bw = np.diff(to_disc, axis=1)
    exchange = np.block([[ww, bw.T], [bw, np.zeros((n_bot, n_bot))]])
    from_mouth = np.concatenate([D[0, :-1] - D[0, 1:], to_disc[:, 0]])
    area = np.concatenate([ring_area, np.pi * np.diff(edge**2)])
    # every patch must see a closed surface
    assert np.allclose(exchange.sum(axis=1) + from_mouth, area,
                       rtol=1e-8, atol=1e-10 * top_r**2)
    stick = np.concatenate([np.full(n_wall, wall_s), np.full(n_bot, s)])
    flux = np.linalg.solve(np.diag(area) - exchange * (1 - stick), from_mouth)
    caught = stick * area * flux / (np.pi * top_r**2)
    return caught[n_wall:].sum(), caught[:n_wall].sum(), flux[n_wall:]


def random_disc(radius, n, rng):
    rad = radius * np.sqrt(rng.random(n))
    phi = 2 * np.pi * rng.random(n)
    return np.column_stack([rad * np.cos(phi), rad * np.sin(phi)])


def ray_trace(top_r, bot_r, depth, s, rng, n=150000, uniform=True,
              from_bottom=False, wall_s=0.0):
    """Fraction captured at the bottom, and its standard error."""
    slope = (bot_r - top_r) / depth
    start_r, start_z = (bot_r, depth) if from_bottom else (top_r, 0.0)
    pos = np.column_stack([random_disc(start_r, n, rng), np.full(n, start_z)])
    normal = np.zeros((n, 3))
    normal[:, 2] = -1.0 if from_bottom else 1.0
    captured = 0
    while len(pos):
        # normal plus a random unit vector gives the cosine law
        v = rng.normal(size=pos.shape)
        u = normal + v / np.linalg.norm(v, axis=1)[:, None]
        u /= np.linalg.norm(u, axis=1)[:, None]
        x, y, z = pos.T
        ux, uy, uz = u.T
        rho = top_r + slope * z
        a = ux**2 + uy**2 - (slope * uz)**2
        b = x * ux + y * uy - slope * uz * rho
        c = np.minimum(x**2 + y**2 - rho**2, 0.0)
        t_wall = (-b + np.sqrt(np.maximum(b**2 - a * c, 0.0))) / a
        t_end = np.where(uz > 0, depth - z, -z) / uz
        on_wall = (t_wall > 0) & (t_wall < t_end)
        pos = pos + u * np.where(on_wall, t_wall, t_end)[:, None]
        at_bottom = ~on_wall & (uz > 0)
        draw = rng.random(len(pos))
        stuck = at_bottom & (draw < s)
        captured += int(stuck.sum())
        again = at_bottom & ~stuck
        radius = np.hypot(pos[:, 0], pos[:, 1])
        normal = np.column_stack([-pos[:, 0] / radius, -pos[:, 1] / radius,
                                  np.full(len(pos), slope)])
        normal /= np.sqrt(1 + slope**2)
        normal[again] = (0.0, 0.0, -1.0)
        pos[again, 2] = depth
        if uniform:
            pos[again, :2] = random_disc(bot_r, int(again.sum()), rng)
        keep = (on_wall & (draw >= wall_s)) | again
        pos, normal = pos[keep], normal[keep]
    p = captured / n
    return p, np.sqrt(p * (1 - p) / n)


rng = np.random.default_rng(12345)
SIGMAS = 4.5  # allowed statistical deviation in standard errors

# Tapered hole: reciprocity and the law for unequal areas
taper = (1.0, 0.5, 3.0)
taper_ratio = (taper[0] / taper[1])**2
W_taper = flux_balance(*taper, 1.0)[0]
W_down, err_down = ray_trace(*taper, 1.0, rng)
returned, err_up = ray_trace(*taper, 1.0, rng, from_bottom=True)
W_up = 1 - returned
assert abs(W_down - W_taper) < SIGMAS * err_down
assert abs(W_up - taper_ratio * W_down) < SIGMAS * np.hypot(
    err_up, taper_ratio * err_down)
s_taper = 0.2
P_taper_mc, err_taper = ray_trace(*taper, s_taper, rng)
P_taper = capture_formula(W_taper, s_taper, taper_ratio)
P_taper_naive = capture_formula(W_taper, s_taper)
assert abs(P_taper_mc - P_taper) < SIGMAS * err_taper
assert abs(P_taper_mc - P_taper_naive) > SIGMAS * err_taper

# Re-entrant cavity: local re-emission lies clearly below the formula
cavity, s_cavity = (1.0, 3.0, 1.0), 0.1
W_cavity = flux_balance(*cavity, 1.0)[0]
P_cavity = capture_formula(W_cavity, s_cavity, (cavity[0] / cavity[1])**2)
P_cavity_local = flux_balance(*cavity, s_cavity, n_bot=90)[0]
P_cavity_mc, err_cavity = ray_trace(*cavity, s_cavity, rng, uniform=False)
assert abs(P_cavity_mc - P_cavity_local) < SIGMAS * err_cavity
assert P_cavity - P_cavity_mc > SIGMAS * err_cavity

# Uniform law and upper bound over several shapes and sticking values
for shape in [(1, 1, 1), (1, 1, 8), (1, 0.6, 4), (1, 2, 2), cavity]:
    W_shape = flux_balance(*shape, 1.0)[0]
    for s_try in (0.01, 0.1, 0.5, 0.9):
        law = capture_formula(W_shape, s_try, (shape[0] / shape[1])**2)
        assert abs(flux_balance(*shape, s_try)[0] / law - 1) < 1e-7
        assert flux_balance(*shape, s_try, n_bot=40)[0] < law

# Worked example: selective tungsten deposition, assumed inputs
diameter, depth, s = 50.0, 250.0, 0.1            # nm, nm, dimensionless
temperature = 573.0                              # K
p_wf6, p_silane, p_total = 0.010, 0.010, 0.100   # Torr
mass_wf6, mass_silane = 297.8, 32.1              # atomic mass units
lattice = 0.3165                                 # nm, bcc tungsten
collision_diameter = 0.5                         # nm
wall_sticking, silane_per_wf6 = 1e-3, 2.0
narrow_diameter = 40.0                           # nm, tapered bottom
R = diameter / 2

W = flux_balance(R, R, depth, 1.0)[0]
W_fine = flux_balance(R, R, depth, 1.0, n_wall=240)[0]
assert abs(W - W_fine) < 2e-4
P = capture_formula(W, s)
P_mc, err_mc = ray_trace(R, R, depth, s, rng)
assert abs(P - P_mc) < SIGMAS * err_mc
bottom_flux = flux_balance(R, R, depth, s)[2][0]
assert abs(bottom_flux - (1 - P * (1 / W - 1))) < 1e-7

kT = const.k * temperature


def impingement(p_torr, mass_u):
    """Molecules per nm^2 and second."""
    mass = mass_u * const.atomic_mass
    return p_torr * const.torr / np.sqrt(2 * np.pi * mass * kT) * 1e-18


J, J_silane = impingement(p_wf6, mass_wf6), impingement(p_silane, mass_silane)
density = 2 / lattice**3
rate_open, rate_bottom = J * s / density, J * P / density

# Sizes of neglected effects
P_local, _, flux_local = flux_balance(R, R, depth, s, n_bot=50)
P_local_fine = flux_balance(R, R, depth, s, n_wall=240, n_bot=100)[0]
W_gap = capture_formula(W_fine, s) - P_local_fine
assert abs((P - P_local) - W_gap) < 0.1 * W_gap + 1e-7
free_path = kT / (np.sqrt(2) * np.pi * (collision_diameter * 1e-9)**2
                  * p_total * const.torr) * 1e9
P_leaky, wall_loss, _ = flux_balance(R, R, depth, s, wall_s=wall_sticking)
test_wall = 0.05
P_wall_mc, err_wall = ray_trace(R, R, depth, s, rng, wall_s=test_wall)
P_wall = flux_balance(R, R, depth, s, wall_s=test_wall)[0]
assert abs(P_wall_mc - P_wall) < SIGMAS * err_wall
silane_capture = silane_per_wf6 * J * P / J_silane
silane_depletion = silane_capture * (1 / W - 1)
W_narrow = flux_balance(R, narrow_diameter / 2, depth, 1.0)[0]
narrow_ratio = (diameter / narrow_diameter)**2
P_narrow = capture_formula(W_narrow, s, narrow_ratio)
W_half = flux_balance(R, R, depth / 2, 1.0)[0]
P_half = capture_formula(W_half, s)

print("TESTS (lengths in units of the mouth radius)")
print(f"taper: bottom radius {taper[1]}, depth {taper[2]}, s = {s_taper}")
print(f"taper W, flux balance / rays: {W_taper:.4f} / {W_down:.4f}")
print(f"taper bottom-to-mouth escape, rays: {W_up:.4f}")
print(f"taper (A_m/A_b) W, rays: {taper_ratio * W_down:.4f}")
print(f"taper P, general law: {P_taper:.4f}")
print(f"taper P, rays: {P_taper_mc:.4f} +- {err_taper:.4f}")
print(f"taper P, equal-area law misapplied: {P_taper_naive:.4f}")
print(f"cavity: bottom radius {cavity[1]}, depth {cavity[2]}, s = {s_cavity}")
print(f"cavity W: {W_cavity:.4f}")
print(f"cavity P, uniform re-emission law: {P_cavity:.4f}")
print(f"cavity P, local, flux balance: {P_cavity_local:.4f}")
print(f"cavity P, local, rays: {P_cavity_mc:.4f} +- {err_cavity:.4f}")
print("EXAMPLE INPUTS (assumed values)")
print(f"diameter, depth: {diameter:.0f} nm, {depth:.0f} nm")
print(f"bottom sticking s: {s}")
print(f"temperature: {temperature:.0f} K")
print(f"WF6, silane, total pressure: {p_wf6}, {p_silane}, {p_total} Torr")
print(f"WF6, silane mass: {mass_wf6}, {mass_silane} u")
print(f"bcc tungsten lattice constant: {lattice} nm")
print("EXAMPLE RESULTS")
print(f"transmission W: {W:.4f} (finer mesh {W_fine:.4f})")
print(f"1/W, 1/s, 1/P: {1/W:.3f}, {1/s:.3f}, {1/P:.3f}")
print(f"capture probability P: {P:.5f}")
print(f"P from rays: {P_mc:.5f} +- {err_mc:.5f}")
print(f"single-attempt product W s: {W * s:.5f}")
print(f"bottom/open-surface flux P/s: {P / s:.4f}")
print(f"WF6 impingement on open surface: {J:.1f} per nm^2 s")
print(f"tungsten atom density: {density:.2f} per nm^3")
print(f"growth rate, open tungsten surface: {rate_open:.2f} nm/s")
print(f"growth rate, hole bottom: {rate_bottom:.2f} nm/s")
print("NEGLECTED EFFECTS")
print(f"local re-emission lowers P by: {100 * (1 - P_local / P):.4f} %")
print(f"bottom flux, central/outermost mesh annulus: {flux_local[0] / flux_local[-1]:.4f}")
print(f"collision diameter: {collision_diameter} nm")
print(f"mean free path, single-gas estimate: {free_path:.2e} nm")
print(f"mean free path / depth: {free_path / depth:.0f}")
print(f"wall sticking assumed: {wall_sticking}")
print(f"  bottom capture, wall capture: {P_leaky:.5f}, {wall_loss:.5f}")
print(f"silane used per WF6: {silane_per_wf6:.0f}")
print(f"  silane impingement: {J_silane:.1f} per nm^2 s")
print(f"  silane capture per entering molecule: {silane_capture:.4f}")
print(f"  silane flux loss at bottom: {100 * silane_depletion:.1f} %")
print(f"tapered bottom diameter: {narrow_diameter:.0f} nm")
print(f"  W, P: {W_narrow:.4f}, {P_narrow:.5f}")
print(f"  bottom/open-surface flux: {P_narrow * narrow_ratio / s:.4f}")
print(f"half-filled hole, W, P: {W_half:.4f}, {P_half:.5f}")
print(f"  growth rate: {J * P_half / density:.2f} nm/s")
print("success")
```

It prints:

```
TESTS (lengths in units of the mouth radius)
taper: bottom radius 0.5, depth 3.0, s = 0.2
taper W, flux balance / rays: 0.1477 / 0.1474
taper bottom-to-mouth escape, rays: 0.5920
taper (A_m/A_b) W, rays: 0.5898
taper P, general law: 0.0439
taper P, rays: 0.0431 +- 0.0005
taper P, equal-area law misapplied: 0.0929
cavity: bottom radius 3.0, depth 1.0, s = 0.1
cavity W: 0.9975
cavity P, uniform re-emission law: 0.4994
cavity P, local, flux balance: 0.4509
cavity P, local, rays: 0.4509 +- 0.0013
EXAMPLE INPUTS (assumed values)
diameter, depth: 50 nm, 250 nm
bottom sticking s: 0.1
temperature: 573 K
WF6, silane, total pressure: 0.01, 0.01, 0.1 Torr
WF6, silane mass: 297.8, 32.1 u
bcc tungsten lattice constant: 0.3165 nm
EXAMPLE RESULTS
transmission W: 0.1910 (finer mesh 0.1910)
1/W, 1/s, 1/P: 5.235, 10.000, 14.235
capture probability P: 0.07025
P from rays: 0.07006 +- 0.00066
single-attempt product W s: 0.01910
bottom/open-surface flux P/s: 0.7025
WF6 impingement on open surface: 8503.7 per nm^2 s
tungsten atom density: 63.08 per nm^3
growth rate, open tungsten surface: 13.48 nm/s
growth rate, hole bottom: 9.47 nm/s
NEGLECTED EFFECTS
local re-emission lowers P by: 0.0327 %
bottom flux, central/outermost mesh annulus: 1.0265
collision diameter: 0.5 nm
mean free path, single-gas estimate: 5.34e+05 nm
mean free path / depth: 2137
wall sticking assumed: 0.001
  bottom capture, wall capture: 0.06749, 0.01586
silane used per WF6: 2
  silane impingement: 25901.0 per nm^2 s
  silane capture per entering molecule: 0.0461
  silane flux loss at bottom: 19.5 %
tapered bottom diameter: 40 nm
  W, P: 0.1388, 0.04702
  bottom/open-surface flux: 0.7347
half-filled hole, W, P: 0.3106, 0.08183
  growth rate: 11.03 nm/s
success
```
